\section*{Can the magnetic branch of an embedding function be checked by hand?}

\textbf{Question.} I am building an embedded-atom model of a palladium contact metal that is stretched uniformly until it becomes magnetic. The band width goes as $\sqrt\rho$, so the nonmagnetic embedding energy is $-A\sqrt\rho$. Below some density $\rho_c$ the Stoner criterion is met, and a Landau energy $-aM^2+bM^4$ should add $-a^2/(4b)$. Is there a model small enough to solve in closed form that shows this, with the continuous slope and the jump in $F''$?

\bigskip
\textbf{Answer.} Yes: one orbital per atom, one electron per atom, and a band whose levels are a cubic function of the filling. Its magnetic energy is then a quartic polynomial with no remainder. The parameters below are assumed, so the numbers belong to this model metal and are not predictions for Pd.

\subsection*{The general statement}

Take zero temperature and a uniform collinear magnetisation $M=n_\uparrow-n_\downarrow$ per atom. Let $a(\rho)$ and $b(\rho)>0$ be smooth, with $a(\rho_c)=0$ and $a>0$ for $\rho<\rho_c$. Minimising $-aM^2+bM^4$ gives, below $\rho_c$,
\begin{equation}
M^2=\frac{a}{2b},\qquad F=-A\sqrt\rho-\frac{a^2}{4b}.
\label{general}
\end{equation}
The first derivative of $a^2/(4b)$ has a factor $a$ in every term, so it vanishes at $\rho_c$ and the slope of $F$ is continuous. In the second derivative one term lacks that factor, and it leaves
\begin{equation}
F''(\rho_c^-)-F''(\rho_c^+)=-\frac{a'(\rho_c)^2}{2b(\rho_c)} .
\label{jump}
\end{equation}

\subsection*{The model}

Let each spin band hold one state per atom. Label its levels by $u=n-\frac12$, where $n$ is the filling up to that level, and set
\begin{equation}
\varepsilon(u)=W\left(\frac{u}{2}+2u^3\right),\qquad -\frac12\le u\le\frac12 .
\label{band}
\end{equation}
The levels run from $-W/2$ to $W/2$, and their mean, the on-site energy, is zero. The density of states per spin is $D=1/(d\varepsilon/du)$. With one electron per atom the nonmagnetic Fermi level lies at $u=0$, where $D(E_F)=2/W$.

Let $\rho$ be proportional to the sum of squared hopping integrals to the neighbours. If uniform expansion multiplies every hopping integral by $s$, all levels scale by $s$ and $\rho$ scales by $s^2$. Hence $W\propto\sqrt\rho$, with the band shape unchanged.

For the exchange energy use $-IM^2/4$ per atom, measured from the nonmagnetic state. With this convention and $D$ counted per spin, the Stoner criterion is $ID(E_F)>1$.

\subsection*{Solution}

The two spin bands are filled up to $u=\pm M/2$. Integrating (\ref{band}) from the band bottom to these limits and adding the exchange energy gives
\begin{equation}
E(M)=-\frac{3W}{16}+\left(\frac{W}{8}-\frac{I}{4}\right)M^2+\frac{W}{16}M^4 .
\label{energy}
\end{equation}
The Landau coefficients can be read off. With $W_c=2I$,
\begin{equation}
a=\frac{W_c-W}{8},\qquad b=\frac{W}{16}.
\end{equation}
So $a>0$ means $W<2I$, which is the Stoner criterion $2I/W>1$. Since $W=W_c\sqrt{\rho/\rho_c}$, this is the condition $\rho<\rho_c$. The first term of (\ref{energy}) is $-A\sqrt\rho$ with $A=3W_c/(16\sqrt{\rho_c})$.

Write $y=\rho/\rho_c$. Minimisation gives
\begin{equation}
M^2=\frac{1}{\sqrt y}-1 ,\qquad \frac14\le y\le 1 .
\end{equation}
At $y=\frac14$ the moment reaches its bound $M=1$, set by one electron per atom, and it stays there at lower density. The complete embedding function is
\begin{equation}
\frac{F}{W_c}=\left\{\begin{array}{ll}
-\dfrac{3\sqrt y}{16}, & y\ge 1,\\[2ex]
\dfrac18-\dfrac{\sqrt y}{4}-\dfrac{1}{16\sqrt y}, & \dfrac14\le y\le1,\\[2ex]
-\dfrac18, & y\le\dfrac14 .
\end{array}\right.
\label{full}
\end{equation}

\subsection*{Check at the onset}

At $y=1$ both upper branches of (\ref{full}) have the value $-3W_c/16$ and the slope $dF/dy=-3W_c/32$. Their second derivatives with respect to $y$ are $3W_c/64$ on the nonmagnetic side and $W_c/64$ on the magnetic side. Therefore
\begin{equation}
F''(\rho_c^-)-F''(\rho_c^+)=-\frac{W_c}{32\rho_c^2}.
\end{equation}
Equation (\ref{jump}) gives the same value: here $a'(\rho_c)=-W_c/(16\rho_c)$ and $b(\rho_c)=W_c/16$.

On the magnetic branch
\begin{equation}
\frac{d^2F}{dy^2}=W_c\,\frac{4y-3}{64\,y^{5/2}},
\end{equation}
so the embedding function is convex down to $\rho=\frac34\rho_c$ and concave from there to $\frac14\rho_c$.

\subsection*{Constant or varying $b$?}

In the model $b$ is proportional to $W$, and (\ref{general}) holds with $b$ taken at the actual density. Suppose you freeze $b$ at $b(\rho_c)$ instead. The energy gain $a^2/(4b)$ then changes from $(W_c-W)^2/(16W)$ to $(W_c-W)^2/(16W_c)$. The difference,
\begin{equation}
\frac{(W_c-W)^2}{16W}-\frac{(W_c-W)^2}{16W_c}=\frac{(W_c-W)^3}{16\,W W_c},
\end{equation}
is of third order at the onset. Freezing $b$ thus preserves the value, the slope and the jump in $F''$, but makes both $M^2$ and the gain too small by the factor $\sqrt{\rho/\rho_c}$.

For an assumed exchange parameter $I=$ 1 eV, so that $W_c=$ 2 eV, the two versions compare as follows.

\begin{center}
\begin{tabular}{ccccc}
$\rho/\rho_c$ & $M^2$, model & $M^2$, frozen $b$ & gain, model (meV) & gain, frozen $b$ (meV)\\
\hline
0.9 & 0.0541 & 0.0513 & 0.347 & 0.329\\
0.7 & 0.195 & 0.163 & 3.99 & 3.33\\
0.4 & 0.581 & 0.368 & 26.7 & 16.9
\end{tabular}
\end{center}

\subsection*{Stretching the model metal}

Let $\eta$ be the linear strain of a uniform expansion and take $\rho=\rho_0e^{-q\eta}$. Then $W=W_0e^{-q\eta/2}$, and $W=W_c$ is reached at
\begin{equation}
\eta_c=\frac{2}{q}\ln\frac{W_0}{2I}.
\end{equation}
With an assumed unstrained width $W_0=$ 2.2 eV and an assumed decay constant $q=$ 8, the unstrained Stoner product is $ID(E_F)=$ 0.909, and the metal is nonmagnetic. The onset lies at $\eta_c=$ 0.0238. At a strain of 0.05 the moment is $M=$ 0.332, and magnetism lowers the energy by 1.37 meV per atom. Saturation, at $W=W_c/2$, needs a strain of 0.197.

The jump carries over to the elastic response. Because $dF/d\rho$ is continuous, the chain rule multiplies the jump in $F''$ by $(d\rho/d\eta)^2=q^2\rho_c^2$:
\begin{equation}
\left.\frac{d^2F}{d\eta^2}\right|_{\eta_c^+}-\left.\frac{d^2F}{d\eta^2}\right|_{\eta_c^-}=-\frac{q^2W_c}{32}.
\end{equation}
This is a drop of 4 eV per atom. If the pair part of the embedded-atom energy has a continuous second derivative, the curvature of the total energy drops by the same amount as the strain passes $\eta_c$.